# Energy-Balance Estimate of the Critical Thickness of a Spalling Oxide Scale: verification in Python

```python
"""Critical thickness for spallation of an equibiaxially stressed scale.

Result under test: h_c = gamma*E/((1-nu)*sigma**2).
gamma: interfacial fracture energy per interface area; E, nu: elastic
constants of the scale; sigma: in-plane stress; h: scale thickness.
The result is an energy threshold for complete release from a fully bonded
state on a rigid metal, without relaxation of the surrounding scale. An
elastic metal lets a local patch in a continuous scale spall below h_c.
Further tests cover partial debonding, a finite metal sheet, cracks around
the patch, and buckling. Inputs are rough values for alumina on a ferritic
(bcc-Fe matrix) alloy. All calculations use SI units.
"""
import numpy as np
from scipy.constants import giga, mega, micro, milli
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jn_zeros

young, poisson = 380 * giga, 0.25
metal_young, metal_poisson = 200 * giga, 0.30
expansion_difference = 6.0e-6
cooling = 1000.0
gamma = 50.0
scale_fracture_energy = 25.0
sheet_thickness = 1.0 * milli
patch_radius = 100 * micro
growth_stress = 0.3 * giga
creep_limited_cooling = 800.0
sample_thickness = 5 * micro


def relaxed_state(E, nu, fixed_strains):
    """Stress and energy density after unconstrained normal strains relax."""
    lam = E * nu / ((1 + nu) * (1 - 2 * nu))
    mu = E / (2 * (1 + nu))
    stiffness = lam * np.ones((3, 3)) + 2 * mu * np.eye(3)
    fixed = list(fixed_strains)
    free = [i for i in range(3) if i not in fixed]
    strain = np.zeros(3)
    strain[fixed] = [fixed_strains[i] for i in fixed]
    load = -stiffness[np.ix_(free, fixed)] @ strain[fixed]
    strain[free] = np.linalg.solve(stiffness[np.ix_(free, free)], load)
    stress = stiffness @ strain
    return stress, 0.5 * strain @ stress


def critical_thickness(stress):
    return gamma * young / ((1 - poisson) * stress**2)


# Energy density and threshold from the full stiffness matrix.
for trial_strain in (0.002, 0.004, 0.008):
    stress, density = relaxed_state(
        young, poisson, {0: -trial_strain, 1: -trial_strain})
    threshold = brentq(lambda h: density * h - gamma, 1e-9, 1e-2,
                       xtol=1e-16)
    assert np.isclose(threshold, critical_thickness(stress[0]), rtol=1e-8)
    assert abs(stress[2]) < 1e-8 * abs(stress[0])

misfit = expansion_difference * cooling
stress, energy_density = relaxed_state(
    young, poisson, {0: -misfit, 1: -misfit})
sigma = abs(stress[0])
h_c = critical_thickness(sigma)
thermal_h_c = gamma * (1 - poisson) / (young * misfit**2)
assert np.isclose(gamma / energy_density, thermal_h_c, rtol=1e-10)


def cooling_balance(temperature_drop):
    e = expansion_difference * temperature_drop
    density = relaxed_state(young, poisson, {0: -e, 1: -e})[1]
    return density * sample_thickness - gamma


critical_cooling = (np.sqrt(gamma * (1 - poisson)
                            / (young * sample_thickness))
                    / expansion_difference)
assert np.isclose(brentq(cooling_balance, 1, 3000), critical_cooling,
                  rtol=1e-8)

# A straight free edge releases only the stress normal to the edge.
strip_density = relaxed_state(young, poisson, {1: -misfit})[1]
edge_fraction = (1 + poisson) / 2
assert np.isclose(1 - strip_density / energy_density, edge_fraction,
                  rtol=1e-10)
edge_h = h_c / edge_fraction


def stored_fraction_fe(core_area_fraction, elements=300):
    """Stored energy of core plus debonded annulus, relative to full bond."""
    inner = np.sqrt(core_area_fraction)
    r = np.geomspace(inner, 1.0, elements + 1)
    matrix = np.zeros((elements + 1, elements + 1))
    modulus = 1 / (1 - poisson**2)
    for i in range(elements):
        length = r[i + 1] - r[i]
        middle = (r[i + 1] + r[i]) / 2
        radial = np.array([-1.0, 1.0]) / length
        hoop = np.array([0.5, 0.5]) / middle
        local = (np.outer(radial, radial) + np.outer(hoop, hoop)
                 + poisson * (np.outer(radial, hoop)
                              + np.outer(hoop, radial)))
        matrix[i:i + 2, i:i + 2] += modulus * middle * length * local
    displacement = np.zeros(elements + 1)
    displacement[0] = inner
    displacement[1:] = np.linalg.solve(
        matrix[1:, 1:], -matrix[1:, 0] * inner)
    annulus = displacement @ matrix @ displacement
    return core_area_fraction + annulus * (1 - poisson)


k = (1 + poisson) / (1 - poisson)


def stored_fraction(s):
    return (1 + k) * s / (s + k)


def relative_release_rate(s):
    return k * (1 + k) / (s + k)**2


for s in (0.0001, 0.05, 0.3, 0.7, 0.98):
    assert abs(stored_fraction_fe(s) - stored_fraction(s)) < 2e-4
step = 0.01
for s in (0.05, 0.3, 0.7, 0.98):
    slope = (stored_fraction_fe(s + step)
             - stored_fraction_fe(s - step)) / (2 * step)
    # Tolerance covers the finite mesh and the finite difference step.
    assert abs(slope - relative_release_rate(s)) < 1e-3

# At h_c, added interface work minus released energy is F(s)-s.
peak = minimize_scalar(lambda s: s - stored_fraction_fe(s),
                       bounds=(0.01, 0.99), method="bounded",
                       options={"xatol": 1e-5})
peak_s = np.sqrt(k * (k + 1)) - k
barrier_fraction = (np.sqrt(k + 1) - np.sqrt(k))**2
assert abs(peak.x - peak_s) < 2e-3
assert abs(-peak.fun - barrier_fraction) < 2e-4
barrier_energy = barrier_fraction * np.pi * patch_radius**2 * gamma

# Cost of making new through-scale cracks around a circular patch.
# Relaxation of the surrounding scale at the cut is left out; it lowers the
# threshold and can outweigh this cost.
perimeter_h = gamma / (energy_density
                       - 2 * scale_fracture_energy / patch_radius)


def patch_balance(h):
    area = np.pi * patch_radius**2
    side_area = 2 * np.pi * patch_radius * h
    return (energy_density * h * area - gamma * area
            - scale_fracture_energy * side_area)


assert np.isclose(brentq(patch_balance, 1e-9, 1e-3, xtol=1e-16),
                  perimeter_h, rtol=1e-8)

# Scale on both faces of a finite sheet, with force balance found by energy.
modulus = young / (1 - poisson)
metal_modulus = metal_young / (1 - metal_poisson)


def sheet_energy_per_face(h):
    def energy(x):
        e = x * misfit
        film = relaxed_state(young, poisson,
                             {0: e - misfit, 1: e - misfit})[1]
        metal = relaxed_state(metal_young, metal_poisson, {0: e, 1: e})[1]
        return h * film + sheet_thickness * metal / 2
    return minimize_scalar(energy, bounds=(0, 0.5), method="bounded",
                           options={"xatol": 1e-8}).fun


sheet_h = h_c / (1 - 2 * h_c * modulus
                 / (sheet_thickness * metal_modulus))
sheet_root = brentq(lambda h: sheet_energy_per_face(h) - gamma,
                    0.5 * h_c, 2 * h_c, xtol=1e-14)
assert np.isclose(sheet_root, sheet_h, rtol=1e-6)

# Buckling of a clamped disk: eigenvalue for the radial slope.
points = 500
dr = 1 / (points + 1)
r = dr * np.arange(1, points + 1)
diagonal = 2 / dr**2 + 1 / r**2
off_diagonal = -((r[:-1] + r[1:]) / 2) / (
    np.sqrt(r[:-1] * r[1:]) * dr**2)
numerical_eigenvalue = eigh_tridiagonal(
    diagonal, off_diagonal, eigvals_only=True,
    select="i", select_range=(0, 0))[0]
buckling_eigenvalue = jn_zeros(1, 1)[0]**2
assert np.isclose(numerical_eigenvalue, buckling_eigenvalue, rtol=1e-4)
buckling_radius = h_c * np.sqrt(
    buckling_eigenvalue * young / (12 * (1 - poisson**2) * sigma))

creep_stress = modulus * expansion_difference * creep_limited_cooling
metal_stress = 2 * sigma * h_c / sheet_thickness

print("INPUTS (rough typical values)")
print(f"Scale Young's modulus: {young/giga:.0f} GPa")
print(f"Scale Poisson's ratio: {poisson:.2f}")
print(f"Metal Young's modulus: {metal_young/giga:.0f} GPa")
print(f"Metal Poisson's ratio: {metal_poisson:.2f}")
print(f"Expansion difference: {expansion_difference/micro:.1f} 1e-6/K")
print(f"Cooling: {cooling:.0f} K")
print(f"Interfacial fracture energy: {gamma:.0f} J/m2")
print(f"Scale fracture energy: {scale_fracture_energy:.0f} J/m2")
print(f"Metal sheet thickness: {sheet_thickness/milli:.1f} mm")
print(f"Patch radius: {patch_radius/micro:.0f} um")
print("MAIN RESULT")
print(f"Misfit strain: {100*misfit:.2f} %")
print(f"Scale biaxial modulus: {modulus/giga:.1f} GPa")
print(f"Compressive stress magnitude: {sigma/giga:.2f} GPa")
print(f"Stored energy density: {energy_density/mega:.2f} MJ/m3")
print(f"Critical thickness h_c: {h_c/micro:.2f} um")
print(f"Critical thickness h_c: {h_c/1e-9:.0f} nm")
for trial in (1, 2, 4):
    value = critical_thickness(trial * giga) / micro
    print(f"h_c at {trial} GPa: {value:.2f} um")
print(f"Sample scale thickness: {sample_thickness/micro:.1f} um")
print(f"Its critical cooling: {critical_cooling:.0f} K")
print("PARTIAL DEBONDING, FLAT THIN SCALE ON RIGID METAL")
print(f"Straight-edge release fraction: {edge_fraction:.3f}")
print(f"Thickness for edge start: {edge_h/micro:.2f} um")
print(f"Island parameter k: {k:.4f}")
print(f"Relative G at outer edge: {relative_release_rate(1):.3f}")
print(f"Relative G at vanishing core: {relative_release_rate(0):.3f}")
print(f"Core radius/R at barrier: {np.sqrt(peak_s):.3f}")
print(f"Barrier/(patch area*gamma): {barrier_fraction:.4f}")
print(f"Barrier energy: {barrier_energy/micro:.3f} uJ")
print("NEGLECTED EFFECTS")
print(f"h with perimeter crack cost only: {perimeter_h/micro:.2f} um")
print(f"Shift from crack cost alone: {100*(perimeter_h/h_c-1):.1f} %")
print(f"h if both whole scales leave sheet: {sheet_h/micro:.2f} um")
print(f"Whole-scale release correction: {100*(sheet_h/h_c-1):.1f} %")
print(f"Edge shear-lag scale 2h_c/R: {200*h_c/patch_radius:.1f} %")
print(f"Balancing metal stress: {metal_stress/mega:.1f} MPa")
print(f"Assumed added growth stress: {growth_stress/giga:.1f} GPa")
print(f"h_c with growth stress: "
      f"{critical_thickness(sigma+growth_stress)/micro:.2f} um")
print(f"Assumed cooling after creep: {creep_limited_cooling:.0f} K")
print(f"Stress after creep relief: {creep_stress/giga:.2f} GPa")
print(f"h_c after creep relief: "
      f"{critical_thickness(creep_stress)/micro:.2f} um")
print(f"Buckling eigenvalue: {buckling_eigenvalue:.3f}")
print(f"Buckling radius at h_c: {buckling_radius/micro:.1f} um")
print(f"Buckling radius/h_c: {buckling_radius/h_c:.1f}")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (rough typical values)
Scale Young's modulus: 380 GPa
Scale Poisson's ratio: 0.25
Metal Young's modulus: 200 GPa
Metal Poisson's ratio: 0.30
Expansion difference: 6.0 1e-6/K
Cooling: 1000 K
Interfacial fracture energy: 50 J/m2
Scale fracture energy: 25 J/m2
Metal sheet thickness: 1.0 mm
Patch radius: 100 um
MAIN RESULT
Misfit strain: 0.60 %
Scale biaxial modulus: 506.7 GPa
Compressive stress magnitude: 3.04 GPa
Stored energy density: 18.24 MJ/m3
Critical thickness h_c: 2.74 um
Critical thickness h_c: 2741 nm
h_c at 1 GPa: 25.33 um
h_c at 2 GPa: 6.33 um
h_c at 4 GPa: 1.58 um
Sample scale thickness: 5.0 um
Its critical cooling: 740 K
PARTIAL DEBONDING, FLAT THIN SCALE ON RIGID METAL
Straight-edge release fraction: 0.625
Thickness for edge start: 4.39 um
Island parameter k: 1.6667
Relative G at outer edge: 0.625
Relative G at vanishing core: 1.600
Core radius/R at barrier: 0.664
Barrier/(patch area*gamma): 0.1170
Barrier energy: 0.184 uJ
NEGLECTED EFFECTS
h with perimeter crack cost only: 2.82 um
Shift from crack cost alone: 2.8 %
h if both whole scales leave sheet: 2.77 um
Whole-scale release correction: 1.0 %
Edge shear-lag scale 2h_c/R: 5.5 %
Balancing metal stress: 16.7 MPa
Assumed added growth stress: 0.3 GPa
h_c with growth stress: 2.27 um
Assumed cooling after creep: 800 K
Stress after creep relief: 2.43 GPa
h_c after creep relief: 4.28 um
Buckling eigenvalue: 14.682
Buckling radius at h_c: 35.0 um
Buckling radius/h_c: 12.8
ALL CHECKS PASSED
```
